## Projected-gradient search for the minimum energy crossing point of two spin states

A molecule prepared in one spin state can sometimes reach its products only in another. In the Born–Oppenheimer picture each state has its own energy surface, and a weak spin–orbit interaction transfers the system between them where they are degenerate. The degenerate geometries form a seam, and the lowest point of the seam sets the energy needed for the spin change, much as a saddle point does on a single surface, provided that no higher barrier on the initial surface has to be crossed first. This point is the minimum energy crossing point (MECP). Except when the seam happens to pass through a stationary point of one surface, neither surface is stationary there, so an unconstrained optimizer does not find it.

### One condition defines the seam

Hartree atomic units are used. The coordinates are $x\in\mathbb R^N$ with the Euclidean metric. The surfaces $E_a(x)$ and $E_b(x)$ are smooth, with gradients $g_a,g_b$ and Hessians $H_a,H_b$, and belong to total spins $S_a\neq S_b$. Spin–orbit coupling is left out of the Hamiltonian $\hat H$, so $[\hat H,\hat S^2]=0$. For any two functions of these spins, letting $\hat S^2$ act to the right in one term and to the left in the other gives

$$0=\langle a|\hat H\hat S^2-\hat S^2\hat H|b\rangle=\big[S_b(S_b+1)-S_a(S_a+1)\big]\langle a|\hat H|b\rangle ,$$

and the bracket is nonzero, so $H_{ab}=\langle a|\hat H|b\rangle=0$ at every geometry. A two-state matrix has the gap $\sqrt{(H_{aa}-H_{bb})^2+4|H_{ab}|^2}$. For equal spins both terms must vanish, which leads to conical intersections. Here the second vanishes identically and one condition remains. For one random draw of singlet and triplet configuration-interaction vectors of H$_2$ (6-31G basis, $R=1.4$ bohr) the singlet–triplet element is $1.4\times10^{-17}$ Eh, which is rounding noise, while the two orthogonal singlets of this draw couple with $0.38$ Eh, a value that varies from draw to draw.

Define

$$c=E_a-E_b,\qquad d=\nabla c=g_a-g_b,\qquad n=d/|d|,\qquad P=1-nn^{T},$$

and let the $N-1$ columns of $Z$ be an orthonormal basis of the plane normal to $n$, so that $Z^Tn=0$, $Z^TZ=1$ and $ZZ^T=P$. Throughout, $d\neq0$ is assumed. The seam $c=0$ is then a smooth surface of dimension $N-1$ with normal $n$.

### First-order condition

A curve inside the seam keeps $c=0$, so its tangent $v$ obeys $d\cdot v=0$. At a minimum of $E_a$ on the seam $g_a\cdot v=0$ for every such $v$, so $g_a$ has no component normal to $d$:

$$c=0,\qquad Pg_a=0,\qquad g_a=\lambda d,\qquad \lambda=\frac{g_a\cdot d}{|d|^2}. \tag{1}$$

The value of $\lambda$ follows from multiplying $g_a=\lambda d$ by $d$. The same conditions make the Lagrangian

$$L(x,\lambda)=E_a-\lambda c=(1-\lambda)E_a+\lambda E_b \tag{2}$$

stationary, since $\nabla L=g_a-\lambda d$ and $\partial L/\partial\lambda=-c$. The minus sign in (2) makes $\lambda$ the weight of state $b$. Because $Pd=0$, $Pg_a=Pg_b$ everywhere, and exchanging the labels sends $\lambda\to1-\lambda$ and leaves $L$ unchanged.

From $g_b=g_a-d=(\lambda-1)d$ the two gradients are parallel at the point. For $0<\lambda<1$ they point in opposite directions, and the lower surface falls away on both sides of the seam; this is a peaked crossing. For $\lambda<0$ or $\lambda>1$ they point the same way and the crossing is sloped.

The multiplier is also a sensitivity. Let $E_b$ contain an additive offset $\Delta$. On the seam $E^*=L(x^*,\lambda^*;\Delta)$, and where $x^*$ and $\lambda^*$ are differentiable functions of $\Delta$ the chain rule gives

$$\frac{dE^*}{d\Delta}=\nabla L\cdot\frac{dx^*}{d\Delta}-c\,\frac{d\lambda^*}{d\Delta}+\frac{\partial L}{\partial\Delta}=\lambda^*, \tag{3}$$

because the first two terms vanish by (1). A uniform error $\epsilon_b$ in $E_b$ moves the absolute crossing energy $E^*$ by $\lambda\epsilon_b$ to first order, and a uniform error $\epsilon_a$ in $E_a$ moves it by $(1-\lambda)\epsilon_a$.

### Second-order condition

Conditions (1) hold at seam minima, saddles and maxima alike. To tell these apart, points of the seam near a stationary point $x^*$ are written as $x=x^*+\delta$ with $\delta=Zu+t(u)\,n$. Since $\partial c/\partial t=n\cdot d=|d|\neq0$, the implicit function theorem supplies a smooth $t(u)$. All derivatives below are taken at $x^*$. With $d\cdot\delta=|d|\,t$ the constraint expands as

$$0=|d|\,t+\tfrac12\delta^T(H_a-H_b)\delta+O(\delta^3).$$

No term is linear in $u$, so $t=O(u^2)$, and $\delta$ may be replaced by $Zu$ in the quadratic term at a cost of $O(u^3)$:

$$t=-\frac{u^TZ^T(H_a-H_b)Zu}{2|d|}+O(u^3). \tag{4}$$

The energy is $E_a=E^*+g_a\cdot\delta+\tfrac12\delta^TH_a\delta+O(\delta^3)$. The linear term does not drop out: by (1) it is $\lambda|d|\,t$, of second order in $u$ like the Hessian term. Inserting (4),

$$E_a=E^*+\tfrac12u^TZ^T\big[H_a-\lambda(H_a-H_b)\big]Zu+O(u^3)=E^*+\tfrac12u^TW_tu+O(u^3),$$

$$W=(1-\lambda)H_a+\lambda H_b,\qquad W_t=Z^TWZ. \tag{5}$$

The seam energy is an unconstrained function of $u$ with Hessian $W_t$. With $w_i$ the eigenvalues of $W_t$, all $w_i>0$ is sufficient for a strict local minimum on the seam, all $w_i\ge0$ is necessary, and a zero eigenvalue leaves the decision to higher orders. The term $-\lambda(H_a-H_b)$ is the work done against the gradient $\lambda d$ when the seam bends out of its tangent plane.

At a peaked crossing $W_t$ is a convex combination, positive definite whenever both projected Hessians are. At a sloped crossing one weight is negative, and $W_t$ can have a negative eigenvalue although $H_a$ and $H_b$ are both positive definite. Only the projection of $W$ matters; $W$ itself may be singular or indefinite.

A smooth change of coordinates transforms the Hessian of the seam energy at a stationary point by congruence, which changes the values of the $w_i$ and keeps their signs. For a free molecule in Cartesian coordinates, a generator $r(x)$ of translation or rotation obeys $d\cdot r=0$ and $\nabla L\cdot r=0$ everywhere. Differentiating the second identity where $\nabla L=0$ gives $Wr=0$. These tangent directions have $w=0$ trivially and are removed from $Z$ before (5) is applied.

### The iteration

Away from the solution, let $\lambda(x)$ be the quotient in (1) evaluated at $x$, and $p=Pg_a=g_a-\lambda(x)d$. The search is

$$x_{k+1}=x_k-G(x_k),\qquad G=\frac{c\,d}{|d|^2}+\alpha\,p, \tag{6}$$

with a step parameter $\alpha>0$ in bohr$^2$/Eh, stopped when $|G|$ falls below a threshold. The two parts are orthogonal, so $|G|^2=c^2/|d|^2+\alpha^2|p|^2$, and $G=0$ exactly when (1) holds. The step $\delta=-G$ satisfies $d\cdot\delta=-c$, which cancels the gap to first order:

$$c(x+\delta)=\tfrac12\delta^T(H_a-H_b)\delta+O(\delta^3). \tag{7}$$

The first part of $G$ is thus a Newton step on the gap, and the second is steepest descent parallel to the seam. Each step needs two energies and two gradients.

### Local convergence

Let $e_k=x_k-x^*$. The Jacobian of the first part of $G$ at $x^*$ is $d\,\nabla c^T/|d|^2=nn^T$, since every other term carries the factor $c=0$. For the second part the product rule gives

$$\partial p=H_a-\lambda(H_a-H_b)-d\,\nabla\lambda^T=W-d\,\nabla\lambda^T .$$

The identity $d\cdot p=0$ holds for all $x$. Its gradient is $(H_a-H_b)p+(\partial p)^Td=0$, and $p=0$ at $x^*$, so $n^T\partial p=0$ there. Hence $\partial p=P\,\partial p=PW$, because $Pd=0$. Together,

$$e_{k+1}=Me_k+O(e_k^2),\qquad M=1-nn^T-\alpha PW=P(1-\alpha W). \tag{8}$$

With $e=\nu n+Zu$, multiplication of (8) by $n^T$ and by $Z^T$ gives

$$\nu_{k+1}=O(e_k^2),\qquad u_{k+1}=(1-\alpha W_t)u_k-\alpha Z^TWn\,\nu_k+O(e_k^2). \tag{9}$$

The matrix is block triangular, with eigenvalues $0$ and $1-\alpha w_i$. The spectral radius $\rho=\max_i|1-\alpha w_i|$ is below one exactly when $0<\alpha w_i<2$ for all $i$:

$$w_{\min}>0,\qquad 0<\alpha<\alpha_{\max}=2/w_{\max}. \tag{10}$$

This implies local convergence. Take any $\rho'$ with $\rho<\rho'<1$ and the norm $\|e\|=|u|+\kappa|\nu|$ with $\kappa=\alpha|Z^TWn|/\rho'$ (any $\kappa>0$ if this vanishes). Since $W_t$ is symmetric, $|(1-\alpha W_t)u|\le\rho|u|$, and (9) gives $\|e_{k+1}\|\le\rho'\|e_k\|+O(e_k^2)$, a contraction for small $e$. If some $w_i<0$, then $1-\alpha w_i>1$ for every $\alpha>0$, and the component along that eigenvector grows while the linearization holds. The iteration therefore tends to leave such a point, unless symmetry keeps that component exactly zero. It can still stop there if the component is so small that $|G|$ is already below the threshold, so the signs of the $w_i$ should be checked at the end. For $\alpha>\alpha_{\max}$ the stiffest mode grows with alternating sign.

For positive $w_i$, $\rho$ is the larger of $1-\alpha w_{\min}$, which falls with $\alpha$, and $\alpha w_{\max}-1$, which rises. It is least where they are equal:

$$\alpha_{\rm best}=\frac{2}{w_{\min}+w_{\max}},\qquad \rho_{\rm best}=\frac{w_{\max}-w_{\min}}{w_{\max}+w_{\min}}. \tag{11}$$

Two properties of $G$ limit how it can be handed to a general optimizer. First, a gradient field has a symmetric Jacobian, whereas $\partial G=nn^T+\alpha PW$ has the antisymmetric part $\tfrac{\alpha}{2}(PW-WP)=\tfrac{\alpha}{2}(Wnn^T-nn^TW)$. With $Wn=q+(n^TWn)n$ and $q=PWn$ this is $\tfrac{\alpha}{2}(qn^T-nq^T)$, of Frobenius norm $\alpha|q|/\sqrt2$, which vanishes only if $n$ is an eigenvector of $W$. Otherwise no scalar function has $G$ as its gradient. Second, the normalization of the gap term matters. The variant $G=\alpha(\gamma\,c\,d+p)$, with $\gamma$ in Eh$^{-1}$, has $M=1-\alpha\gamma\,dd^T-\alpha PW$. Then $n^TM=(1-\alpha\gamma|d|^2)\,n^T$, the matrix is still block triangular, and the normal eigenvalue is $1-\alpha\gamma|d|^2$ in place of zero.

### Errors at termination

To first order in $e$, $c=|d|\nu$ and $Z^Tp=W_tu+Z^TWn\,\nu$. Along the iteration $\nu=O(e^2)$ by (9), so $u=W_t^{-1}Z^Tp$ and $|u|\le|p|/w_{\min}$ at leading order. The bound is reached when only the softest mode remains, which is the late-stage behaviour if that mode has the largest $|1-\alpha w_i|$. The distance to the solution is then the step length divided by $\alpha w_{\min}$, so a short step along a soft seam direction does not mean a small error.

For the energy, $E_a=L(x,\lambda^*)+\lambda^*c$ and $L=E^*+\tfrac12e^TWe+O(e^3)$, so

$$E_a(x)-E^*=\lambda^*c+\tfrac12\,p^TZW_t^{-1}Z^Tp+O(e^3) \tag{12}$$

when $\nu=O(e^2)$.

If the computed gradients carry errors $\eta_a,\eta_b$, the projector $\tilde P$ built from them annihilates the computed difference $\tilde d$. Then $\tilde P\tilde g_a=\tilde P(\tilde g_a-\lambda^*\tilde d)=\tilde P[\nabla L+(1-\lambda^*)\eta_a+\lambda^*\eta_b]$, and setting this to zero shifts the fixed point within the seam by $u=-W_t^{-1}Z^T[(1-\lambda^*)\eta_a+\lambda^*\eta_b]$ to first order. At a peaked crossing the errors are averaged. At a sloped crossing with $|d|\ll|g_a|$ the multiplier is large, and the weighted error $\eta_a+\lambda^*(\eta_b-\eta_a)$ contains the difference of the two errors multiplied by it. The matrix $W_t=Z^T[H_a+\lambda^*(H_b-H_a)]Z$ contains the same factor, so the shift need not grow with $|\lambda^*|$. It tends to $-[Z^T(H_b-H_a)Z]^{-1}Z^T(\eta_b-\eta_a)$ once $\lambda^*(H_b-H_a)$ dominates $W_t$, if the projection of $H_b-H_a$ is nonsingular, but can be much larger where $W_t$ is nearly singular. As $d\to0$ the surfaces touch tangentially, $n$ and $\lambda$ lose their meaning, and the method fails.

### Newton step with an approximate Hessian

With a symmetric matrix $K(x)$ the step solves

$$K\delta-d\,\lambda^{+}=-g_a,\qquad d^T\delta=-c, \tag{13}$$

which for $K=W(\lambda(x))$ is Newton's method for $\nabla L=0$, $c=0$. The system is nonsingular if $K_t=Z^TKZ$ is: in the homogeneous system the second equation gives $\delta=Zu$, the first multiplied by $Z^T$ gives $K_tu=0$, so $u=0$, and then $d\lambda^+=0$. The solution is therefore smooth in $x$, and it equals $(0,\lambda^*)$ at $x^*$. Put $\delta=e'-e$ and $\lambda^+=\lambda^*+\mu$ with $\mu=O(e)$. The second equation reads $d\cdot(e'-e)=-d\cdot e+O(e^2)$, so $\nu'=O(e^2)$. In the first, $g_a(x)-\lambda^+d(x)=We-\mu\,d(x^*)+O(e^2)$, and $Z^T$ removes the last vector:

$$K_tu'=Z^T(K-W)\,e+O(e^2). \tag{14}$$

For $K=W$ the linear term vanishes and convergence is quadratic. For any other $K$ the eigenvalues of the error map are $0$ and those of $1-K_t^{-1}W_t$, so $K=H_a$ converges at best linearly unless its projection equals $W_t$. The argument for $K=W$ used only that $W_t$ is nonsingular, so the Newton step is attracted to seam saddles and maxima as well, and the signs of the $w_i$ must be checked at the end.

This part has derived the first- and second-order conditions for the crossing point, the local convergence and termination errors of the projected-gradient search, and the behaviour of the Newton step. It remains to test these results on model surfaces, with one peaked crossing and one sloped crossing that breaks symmetry.
